\section*{Heating rate and the thermal budget of a spike anneal}

\section{The argument under review}

The manuscript concerns the spike annealing of boron-doped shallow junctions in silicon. The wafer is heated quickly to a peak temperature and allowed to cool at once, without a hold. The authors reason as follows. Diffusion takes place while the wafer is hot; a faster ramp shortens the hot period; therefore the thermal budget can be made as small as desired by heating fast enough. They propose to raise the heating rate from 250 K/s to the highest value that lamps can deliver, leaving the peak temperature and the cooling rate of 50 K/s unchanged.

The first two statements are sound. The conclusion needs a further premise, that the whole hot period shrinks with the heating time, and the manuscript does not examine it. The question to settle is how much of the budget belongs to the heating branch. I answer it first for equilibrium diffusion, in which the diffusivity depends on the instantaneous temperature alone, and then ask what real anneals change. One of those changes is large and favours the authors' proposal, though for a different reason from theirs.

\section{What the budget measures}

Let $c(x,t)$ be the dopant concentration and $D(T)$ its diffusivity. The wafer temperature $T(t)$ is taken as uniform in space, so $D$ does not depend on $x$ and
\begin{equation}
\frac{\partial c}{\partial t}=D(T(t))\,\frac{\partial^2c}{\partial x^2}.
\end{equation}
Define the thermal budget accumulated up to time $t$ by
\begin{equation}
B(t)=\int^{t}D(T(t'))\,dt',\qquad dB=D\,dt .
\end{equation}
By the chain rule $\partial c/\partial t=D\,\partial c/\partial B$. Dividing the diffusion equation by $D>0$ gives
\begin{equation}
\frac{\partial c}{\partial B}=\frac{\partial^2c}{\partial x^2}.
\end{equation}
Temperature and time have disappeared: two anneals with equal $B$ turn the same initial profile into the same final one.

For a buried profile far from any boundary, let $N_c=\int c\,dx$ and measure $x$ from the centre of the profile. Two integrations by parts, whose boundary terms vanish because $c$ decays rapidly, give
\begin{equation}
\frac{d}{dB}\left(\frac1{N_c}\int x^2c\,dx\right)
=\frac1{N_c}\int x^2\frac{\partial^2c}{\partial x^2}\,dx
=\frac{2}{N_c}\int c\,dx=2 .
\end{equation}
The variance thus grows by $2B$, and a dopant that starts at a point acquires the rms displacement $\sqrt{2B}$.

\section{The two branches}

Let the wafer be heated at the constant rate $H$ from $T_0$ to $T_p$ and cooled at the constant rate $C$ back to $T_0$. Both rates are positive numbers. On the heating branch $dT=H\,dt$, so
\begin{equation}
B_{\rm heat}=\int_{T_0}^{T_p}D(T)\,\frac{dT}{H}=\frac{J}{H},
\qquad J=\int_{T_0}^{T_p}D(T)\,dT .
\end{equation}
On the cooling branch $dT=-C\,dt$, and the temperature runs from $T_p$ down to $T_0$. The minus sign is absorbed by exchanging the limits:
\begin{equation}
B_{\rm cool}=\int_{T_p}^{T_0}D(T)\left(-\frac{dT}{C}\right)=\frac{J}{C}.
\end{equation}
The same integral $J$ appears in both, because the wafer passes through the same temperatures twice. The total is
\begin{equation}
B=J\left(\frac1H+\frac1C\right).
\label{eq:B}
\end{equation}
As $H\to\infty$ with $C$, $T_0$ and $T_p$ fixed, the first term vanishes and the second stays. The limit is the floor $J/C$, not zero. The fraction of the budget removed is
\begin{equation}
f=\frac{B_{\rm heat}}{B}=\frac{1/H}{1/H+1/C}=\frac{C}{H+C},
\label{eq:f}
\end{equation}
where the last step multiplies numerator and denominator by $HC$. For the proposed process,
\begin{equation}
f=\frac{50}{250+50}=\frac16 .
\end{equation}
Five sixths of the budget lie on the cooling branch, which the proposal leaves alone.

Since $J$ has cancelled, the fraction depends neither on the activation energy nor on the peak temperature, nor on $D$ having Arrhenius form. As a test, the time integral was evaluated with the deliberately unphysical choice $D\propto1+(T/1000\,{\rm K})^7+\sin(T/60\,{\rm K})$; the fraction removed was again 0.16667. A cruder measure of budget, the time spent within 50 K of the peak, obeys the same law, since it is $50\,{\rm K}\,(1/H+1/C)$. It falls from 1.2 s to 1.0 s.

The manuscript's intuition is right in another regime. If $H\ll C$, then $f\to1$: heating is the slow branch, and speeding it up removes nearly everything. If $H=C$, half can be removed. For $H\gg C$, $f\approx C/H$, and little is left to gain.

\section{Size of the budget}

For the absolute budget take $D=D_0e^{-E/kT}$, with $k$ the Boltzmann constant. Put $y=E/kT$, so that $T=E/(ky)$ and $dT=-(E/k)\,dy/y^2$, and write $x=E/kT_p$, $x_0=E/kT_0$. An effective temperature width $W$ is then
\begin{equation}
W\equiv\frac{J}{D(T_p)}=\frac Ek\int_x^{x_0}\frac{e^{x-y}}{y^2}\,dy .
\end{equation}
The integrand decays exponentially, so for $x_0-x\gg1$ the upper limit may be replaced by infinity. Integration by parts gives
\begin{equation}
\int_x^\infty\frac{e^{x-y}}{y^n}\,dy=\frac1{x^n}-n\int_x^\infty\frac{e^{x-y}}{y^{n+1}}\,dy .
\end{equation}
Using this for $n=2,3,4$, and noting that $E/(kx^2)=kT_p^2/E$, one finds
\begin{equation}
W\simeq\theta\left(1-\frac2x+\frac6{x^2}\right),\qquad \theta=\frac{kT_p^2}{E}.
\end{equation}
The remainder of the bracket is smaller than $24/x^3$ in magnitude, because $y^{-5}\le x^{-5}$ in the last integral.

I use rough typical values for boron in silicon: $D_0=0.76$ cm$^2$/s and $E=3.46$ eV, with $T_0=923$ K and $T_p=1323$ K. Then $x=30.35$, $\theta=43.6$ K and $D(T_p)=5.017$ nm$^2$/s. The series gives $W=41.00$ K and direct quadrature 40.97 K. Hence
\begin{align}
J&=5.017\times40.97=205.5\ {\rm nm^2\,K/s},\\
B_{\rm heat}&=205.5/250=0.822\ {\rm nm^2},\\
B_{\rm cool}&=205.5/50=4.11\ {\rm nm^2},
\end{align}
and $B=4.93$ nm$^2$, or $4.93\times10^{-14}$ cm$^2$. The starting temperature hardly matters: the integral of $D$ from 300 K to 923 K is about $10^{-6}$ of that from 923 K to 1323 K.

With cooling held at 50 K/s, the heating rate acts as follows.
\begin{center}
\begin{tabular}{rcc}
$H$ (K/s) & $B$ (nm$^2$) & $B/B(250\ {\rm K/s})$\\
50 & 8.22 & 1.667\\
100 & 6.17 & 1.250\\
250 & 4.93 & 1.000\\
500 & 4.52 & 0.917\\
1000 & 4.32 & 0.875\\
$\infty$ & 4.11 & 0.833
\end{tabular}
\end{center}
Going from 50 to 250 K/s removes 40\% of the initial budget. That success invites extrapolation, but each further doubling only halves an excess over the floor that is already small: by Eq.~(\ref{eq:B}), $B/(J/C)=1+C/H$.

The rms displacement changes less than the budget, by the factor $\sqrt{5/6}=0.913$. It falls from 3.14 nm to 2.87 nm.

\section{What the same saving costs elsewhere}

The authors should compare their proposal with a change of cooling. Keep $H$ and ask which cooling rate $C'$ gives the budget that infinite heating would give at the old rate $C$:
\begin{equation}
\frac1H+\frac1{C'}=\frac1C
\quad\Longrightarrow\quad
\frac1{C'}=\frac{H-C}{HC}
\quad\Longrightarrow\quad
C'=\frac{HC}{H-C}.
\end{equation}
This requires $H>C$; otherwise no finite cooling rate suffices. Here $C'=250\times50/200=62.5$ K/s. Within this model, a 25\% increase in cooling rate does as much as an unlimited increase in heating rate. Doubling the cooling rate to 100 K/s, with heating still at 250 K/s, removes
\begin{equation}
1-\frac{1/250+1/100}{1/250+1/50}=1-\frac{0.014}{0.024}=0.417 .
\end{equation}
Cooling has its own floor, however: infinitely fast cooling would leave the heating branch, one sixth of the original budget.

The saving from fast heating can instead be spent on a hotter peak, which may be wanted for dopant activation. Let the peak rise by $\delta$ at constant budget, with $T_0$ and $C$ fixed. Differentiating $J$ with respect to its upper limit gives $d\ln J/dT_p=D(T_p)/J=1/W$. To first order in $\delta$, therefore, $\ln J$ grows by $\delta/W$. Equal budgets require
\begin{equation}
\frac{J(T_p+\delta)}{C}=J(T_p)\left(\frac1H+\frac1C\right)
\quad\Longrightarrow\quad
\delta\simeq W\ln\left(1+\frac CH\right).
\end{equation}
This is $40.97\times\ln1.2=7.47$ K. Solving the equal-budget condition without linearization gives 7.51 K, slightly more because $W$ itself grows with $T_p$. For an ideal spike with equilibrium diffusion, infinitely fast heating thus buys 7 to 8 K of peak temperature. A rounded peak lowers this figure, and implant damage raises it.

\section{Departures from the ideal spike}

\subsection{Cooling that slows down}

A wafer that cools by radiation to cold surroundings loses heat roughly as $T^4$. Let the cooling rate be $C(T/T_p)^4$, still 50 K/s at the peak, with constant heat capacity. The cooling branch becomes
\begin{equation}
B_{\rm cool}=\frac1C\int_{T_0}^{T_p}D(T)\left(\frac{T_p}{T}\right)^4dT .
\end{equation}
Near the peak $(T_p/T)^4\approx1+4(T_p-T)/T_p$, while $D$ falls approximately as $e^{-(T_p-T)/\theta}$. The mean of $T_p-T$ with this weight is $\theta$, so the branch grows by about $1+4\theta/T_p=1.13$. The full integral gives 4.67 nm$^2$, a factor of 1.14. The removable fraction drops to $0.822/(0.822+4.672)=0.150$.

\subsection{A rounded peak}

Lamps do not go dark at once. Suppose that after switch-off, at $s=0$, the net rate relaxes from $H$ to $-C$ with time constant $\tau$:
\begin{equation}
\frac{dT}{ds}=-C+(H+C)e^{-s/\tau}.
\end{equation}
The peak occurs at $s_p$, where $(H+C)e^{-s_p/\tau}=C$. With $u=s-s_p$, the exponential term becomes $Ce^{-u/\tau}$. Integrating from $u=0$, where $T=T_p$, gives
\begin{equation}
T_p-T=C\left[u-\tau\left(1-e^{-u/\tau}\right)\right],\qquad
u\ge-\tau\ln\left(1+\frac HC\right).
\end{equation}
The heating rate has dropped out of the shape of the peak. It survives in the moment at which this curve joins the linear ramp. For $\tau=0.1$ s, a rough value, and $H=250$ K/s, the junction lies at $u=-0.1\ln6=-0.179$ s, where $T_p-T=50\,[-0.179-0.1(1-6)]=16$ K. At fixed peak temperature and fixed $\tau$, faster heating cannot shorten these last 16 K.

The fastest rise compatible with this $\tau$ and $T_p$ has the lamps switched off as soon as heating begins, so that the whole rise follows the curve. The budget then falls from 5.96 to 5.67 nm$^2$, a saving of 4.8\% rather than one sixth. For equilibrium diffusion, faster lamps without faster switch-off are therefore a still poorer investment than Eq.~(\ref{eq:f}) suggests.

A deliberate hold of duration $t_h$ at the peak acts in the same direction. It adds $D(T_p)t_h$ to the budget, so that
\begin{equation}
f=\frac{1/H}{1/H+1/C+t_h/W},
\end{equation}
which is below $C/(H+C)$ for every $t_h>0$.

\subsection{High boron concentration}

At high concentration boron diffuses faster, because holes are abundant and the built-in field assists. For fully ionized boron with local charge neutrality, one description is
\begin{equation}
D_{\rm eff}=D(T)\,\frac p{n_i}\left(1+\frac{c}{\sqrt{c^2+4n_i^2}}\right),\quad
p=\frac{c+\sqrt{c^2+4n_i^2}}2 ,
\end{equation}
with $n_i(T)$ the intrinsic carrier density, about $9\times10^{18}$ cm$^{-3}$ at 1323 K. At any fixed $c$ this is a function of temperature, and its time integral obeys Eq.~(\ref{eq:f}). The profile, however, is no longer fixed by a single budget. Because $n_i$ depends on temperature, $D_{\rm eff}$ does not separate into a function of $T$ times a function of $c$, and the order in which temperatures are visited may matter.

I therefore consider a numerical solution for a half-Gaussian profile with surface concentration $10^{20}$ cm$^{-3}$ and $\sigma=5$ nm, with no flux through the surface. The junction is placed at $10^{18}$ cm$^{-3}$. It starts at 15.2 nm and ends at 21.4 nm for heating at 250 K/s, or at 20.3 nm for infinite heating. The movement shrinks from 6.2 to 5.2 nm, about 17\%. The square-root law for the displacement does not apply to this movement, since the profile starts with a finite width and $D_{\rm eff}$ varies with $c$.

To express the result as a budget, one can ask which cooling rate, combined with infinite heating, reproduces the depth of the original anneal. Equation~(\ref{eq:B}) predicts $1/(1/250+1/50)=41.7$ K/s; the solution gives 41.3 K/s. The corresponding saving is $1-41.3/50=0.174$. It agrees with one sixth within the tolerance of 0.01 set for the test. Refining the grid and time step changes these values only to 41.4 K/s and 0.173, so most of the small difference from one sixth comes from the temperature dependence of $n_i$ and not from numerical error.

\section{Where fast heating does pay}

The law assumes that $D$ has no memory. A freshly implanted layer has one: clusters of silicon interstitials dissolve during the anneal, and the released interstitials enhance boron diffusion until they are gone. This transient enhanced diffusion is the authors' best case, and the manuscript should treat it separately.

A simple model shows the mechanism. Let $N$ interstitials per unit area be stored at depth $R$ and released at the rate $-dN/dt=k_r(T)N$. Suppose that they flow to the surface in a quasi-steady state, and that the surface keeps the interstitial concentration $C_I$ at its equilibrium value $C_I^*$. In this state the excess concentration rises linearly from zero at the surface to its value at depth $R$, and stays at that value below, where there is no flux. From here on $C_I$ denotes the concentration at depth $R$, so the result applies to boron from that depth down to some tens of nanometres, the range of a shallow junction; shallower boron is enhanced less. With $D_I$ the interstitial diffusivity, flux balance gives
\begin{equation}
D_I\frac{C_I-C_I^*}{R}=k_rN .
\end{equation}
If boron diffuses by way of interstitials, its diffusivity is $D\,C_I/C_I^*$. The excess over equilibrium is $D(C_I-C_I^*)/C_I^*$, and inserting the flux balance gives the extra budget
\begin{equation}
B_{\rm dam}=R\int\frac{D}{D_IC_I^*}\,k_rN\,dt .
\end{equation}
The integral of $k_rN$ is the initial number of stored interstitials, whatever the ramp, provided that all dissolve. What changes is the temperature at which they are released. The factor $D/(D_IC_I^*)$ has the activation energy $3.46-4.95=-1.49$ eV with the parameters used here, so an interstitial released at a higher temperature causes less boron diffusion on its way out.

I take $10^{14}$ cm$^{-2}$ interstitials at 5 nm depth; a release rate of 0.1 s$^{-1}$ at 1100 K with activation energy 3.7 eV; and $D_IC_I^*$ equal to the site density $5\times10^{22}$ cm$^{-3}$ times a self-diffusivity with prefactor 2980 cm$^2$/s and energy 4.95 eV. All are rough. Infinite heating raises the mean release temperature from 1219 to 1322 K and lowers $B_{\rm dam}$ from 43.8 to 12.2 nm$^2$, a saving of 72\%. Adding the equilibrium parts gives
\begin{equation}
1-\frac{12.18+4.11}{43.77+4.93}=0.67 .
\end{equation}
For these inputs the damage contribution is about nine times the equilibrium budget at 250 K/s, and fast heating is well worth having. Even so the budget does not vanish: interstitials released at the peak still move boron. The damage budget $B_{\rm dam}$ is proportional to both the initial $N$ and $R$ at fixed release kinetics, and its value should be taken as an order of magnitude. The total saving is also sensitive to the release rate: a rate ten times lower at every temperature reduces it from 67\% to 28\%, and one ten times higher raises it to 85\%.

\section{The real process and the required revision}

A peak near 1323 K, heating at a few hundred K/s and cooling at several tens of K/s are typical, roughly, of lamp-based spike annealing of boron junctions. With the inputs used here, the assumption that matters most is the absence of implant damage: including the damage moves the saving from 17\% to 67\%. Lamp decay moves it the other way, to about 5\%, and radiative cooling to 15\%. These figures come from changing one assumption at a time, and they do not combine by simple addition. With implant damage and a lamp decay time of 0.1 s together, the same model gives a saving of 39\%.

The analysis also presumes that the whole wafer is at one temperature, so the limit $H\to\infty$ belongs to the model and not to a real wafer. With lamps on one side only, a wafer of thickness $L$ and thermal diffusivity $\alpha$ has a front hotter than its back by about $HL^2/(2\alpha)$ during a steady ramp. For $L=0.0775$ cm and $\alpha\approx0.1$ cm$^2$/s, a rough value for hot silicon, this is 7.5 K at 250 K/s and 30 K at 1000 K/s. If the lamps go off abruptly, conduction removes the excess at the front within some milliseconds. With the peak temperature of the front itself held at $T_p$, the budget there can then fall below $J/C$ already at 1000 K/s. A lamp decay time of 0.1 s is too long for this effect. Heating both faces equally reduces the difference between face and centre to a quarter of these values. In millisecond annealing only a surface layer is heated, and it cools by conduction into the cold wafer beneath. The cooling rate then rises along with the heating rate, so the comparison at fixed $C$ no longer describes the process. Small budgets obtained in that way are not evidence for the manuscript's claim, because both branches have been shortened.

I recommend that the claim of a vanishing budget be withdrawn for wafers heated uniformly through their thickness. For equilibrium diffusion at fixed peak temperature and fixed cooling rate, the authors should quote $C/(H+C)$ as the largest fraction that faster heating can remove from an ideal spike. Any case for faster lamps should rest on measurements with freshly implanted layers, accompanied by a control in which the damage has been annealed out beforehand. In the control, the benefit should be close to one sixth or less, provided that the wafer temperature is nearly uniform through the thickness near the peak. In the fresh layers it should be clearly larger if the slower ramp releases most of the interstitials well below the peak, and if there are enough of them to dominate the budget. If the clusters dissolve mainly near the peak, or the damage is light, the difference between the two benefits is smaller. The size of the benefit in the fresh layers also depends on how quickly the lamps switch off. The numerical output that follows gives most of the values behind these estimates.

\section*{Computed values}
\begin{verbatim}
start, peak temperature: 923, 1323 K
heating, cooling rate: 250, 50 K/s
boron D0, activation energy: 0.76 cm^2/s, 3.46 eV
D at peak: 5.017 nm^2/s
theta = k Tp^2/E: 43.59 K;  x = E/(k Tp): 30.35
width W by quadrature, by series: 40.97, 41.00 K
budget, heating branch: 0.822 nm^2
budget, cooling branch: 4.111 nm^2
budget, whole spike: 4.933 nm^2
fraction removed, time integral: 0.16667
fraction removed, C/(H+C): 0.16667
same, for a non-Arrhenius D(T): 0.16667
heating 50 K/s: budget 8.222 nm^2, ratio 1.6667
heating 100 K/s: budget 6.167 nm^2, ratio 1.2500
heating 250 K/s: budget 4.933 nm^2, ratio 1.0000
heating 500 K/s: budget 4.522 nm^2, ratio 0.9167
heating 1000 K/s: budget 4.317 nm^2, ratio 0.8750
heating 10000 K/s: budget 4.132 nm^2, ratio 0.8375
heating inf K/s: budget 4.111 nm^2, ratio 0.8333
time within 50 K of peak, 250 K/s and infinite: 1.200, 1.000 s
rms displacement, 250 K/s and infinite: 3.141, 2.867 nm
ratio of rms displacements: 0.9129
cooling rate with equal saving at 250 K/s: 62.50 K/s
saving from cooling at 100 K/s, heating 250 K/s: 0.4167
peak rise at equal budget, solved and formula: 7.51, 7.47 K
integral of D dT, 300 K to start, over start to peak: 9.6e-07
radiative cooling: branch 4.672 nm^2, saving 0.1497
lamp decay time: 0.1 s
rounded peak budgets: 5.955, 5.671 nm^2
rounded peak saving: 0.0477
surface, junction concentration: 1e+20, 1e+18 cm^-3
initial Gaussian sigma: 5.0 nm
intrinsic density at peak: 9.31e+18 cm^-3
junction depth before anneal: 15.17 nm
junction depth, 250 K/s and infinite: 21.41, 20.33 nm
infinite heating, cooling rate for same depth as 250/50: 41.30 K/s
saving measured by junction depth: 0.1741
damage: 1e+14 cm^-2 interstitials, depth 5.0 nm
release rate at 1100 K, energy: 0.1 1/s, 3.7 eV
self-diffusion D0, energy, site density: 2980 cm^2/s, 4.95 eV, 5e+22 cm^-3
mean release temperature, 250 K/s and infinite: 1219, 1322 K
damage budget, 250 K/s and infinite: 43.77, 12.18 nm^2
saving in damage part alone: 0.722
saving in equilibrium plus damage budget: 0.666
\end{verbatim}
